\section*{The integrated potential of a charge layer without net charge or dipole}

Let a planar layer have the laterally averaged charge density $\rho(z)$ and lie in a medium of uniform permittivity $\varepsilon$. Define its first three moments by
\begin{equation}
Q=\int\rho\,dz,\qquad P=\int z\rho\,dz,\qquad M=\int z^2\rho\,dz ,
\end{equation}
where integrals without limits run over the whole line. If $Q=0$ and $P=0$, the layer's potential $\phi$ has the same value on both sides. With that common value taken as zero,
\begin{equation}
\boxed{\;\phi(+\infty)-\phi(-\infty)=0,\qquad \int\phi\,dz=-\frac{M}{2\varepsilon}\;}
\label{main}
\end{equation}
A layer that is invisible in the potential outside it can therefore still raise or lower the mean potential inside a film.

The assumptions are these. The integral $\int(1+z^2)|\rho|\,dz$ is finite, so all three moments exist. The permittivity is the same throughout the layer. The potential $\phi$ is that of the layer alone; an applied field is added afterwards, which is allowed because Poisson's equation is linear. SI units are used, and $\varepsilon$ is the full permittivity, including the vacuum factor.

The charge in a real layer also varies along the plane. Let $\Phi(x,y,z)$ be the full potential and $\rho_3$ the full density, so that $\nabla^2\Phi=-\rho_3/\varepsilon$. Average this equation over an area $A$ of the plane. The average of $\partial_x^2\Phi+\partial_y^2\Phi$ is the flux of the lateral gradient through the edge of the area, divided by $A$. It vanishes for a periodic layer when $A$ is one period. For a statistically uniform layer it tends to zero as $A$ grows, because the edge grows more slowly than the area. What remains is
\begin{equation}
\phi''(z)=-\frac{\rho(z)}{\varepsilon}.
\label{poisson}
\end{equation}

Choose the solution for which both $\phi$ and $\phi'$ vanish far to the left. For $Q=0$ this is the potential of the layer with no external field. One integration of (\ref{poisson}) gives
\begin{equation}
\phi'(z)=-\frac{D(z)}{\varepsilon},\qquad D(z)=\int_{-\infty}^{z}\rho(z')\,dz',
\end{equation}
so $D$ is the electric displacement and $D/\varepsilon$ the field. In the second integration, a charge at $z'$ contributes to $D$ at every point between $z'$ and $z$, that is, over a length $z-z'$. Hence
\begin{equation}
\phi(z)=-\frac1\varepsilon\int_{-\infty}^{z}(z-z')\rho(z')\,dz'.
\label{left}
\end{equation}

To see what happens on the right, write the integral in (\ref{left}) as the integral over the whole line minus the part beyond $z$:
\begin{align}
\phi(z)&=-\frac1\varepsilon\left[\int(z-z')\rho(z')\,dz'-\int_z^\infty(z-z')\rho(z')\,dz'\right]\nonumber\\
&=-\frac{zQ-P}{\varepsilon}-\frac1\varepsilon\int_z^\infty(z'-z)\rho(z')\,dz'.
\label{split}
\end{align}
For $z>0$ the last integral is at most $\int_z^\infty z'|\rho(z')|\,dz'$ in magnitude, which tends to zero because the first absolute moment is finite. With $Q=0$ the step is therefore
\begin{equation}
\phi(+\infty)-\phi(-\infty)=\frac{P}{\varepsilon}.
\label{step}
\end{equation}
This is the usual step of a dipole layer, positive when the positive charge lies on the right. It vanishes when $P=0$, which proves the first half of (\ref{main}).

With $Q=P=0$, equation (\ref{split}) reduces to a second form of the same potential,
\begin{equation}
\phi(z)=-\frac1\varepsilon\int_z^\infty(z'-z)\rho(z')\,dz'.
\label{right}
\end{equation}
Form (\ref{left}) uses only charge to the left of $z$, and form (\ref{right}) only charge to the right. Use (\ref{right}) for $z>0$ and exchange the order of integration. A charge at $z'>0$ then contributes for $0<z<z'$:
\begin{align}
\int_0^\infty\phi\,dz
&=-\frac1\varepsilon\int_0^\infty\rho(z')\left[\int_0^{z'}(z'-z)\,dz\right]dz'\nonumber\\
&=-\frac{1}{2\varepsilon}\int_0^\infty z'^2\rho(z')\,dz'.
\label{half}
\end{align}
The exchange is allowed because the same double integral with $|\rho|$ in place of $\rho$ is finite. For $z<0$ use (\ref{left}). A charge at $z'<0$ contributes for $z'<z<0$, and $\int_{z'}^0(z-z')\,dz=z'^2/2$, so
\begin{equation}
\int_{-\infty}^0\phi\,dz=-\frac{1}{2\varepsilon}\int_{-\infty}^0z'^2\rho(z')\,dz'.
\end{equation}
The sum of the two halves is the second half of (\ref{main}).

The result does not depend on the choice of origin. About a point $a$ the second moment is
\begin{equation}
\int(z-a)^2\rho\,dz=M-2aP+a^2Q=M .
\end{equation}
The sign has a simple reading. If the positive charge lies on the outside and the negative charge in the middle, $M>0$ and the potential inside is lowered on average. If $M=0$ the area under $\phi$ vanishes, although $\phi$ itself need not.

The condition on the tails matters. Suppose that $\rho\simeq c/z^3$ far to the right. Then $Q$ and $P$ can exist and vanish, but (\ref{right}) gives
\begin{equation}
\phi(z)\simeq-\frac c\varepsilon\left(\frac1z-\frac1{2z}\right)=-\frac{c}{2\varepsilon z}.
\end{equation}
There is still no step, yet the integral of $\phi$ diverges logarithmically, as does $M$.

In a gate stack the layer lies between two electrodes. If it lies wholly inside the film and the electrodes are short-circuited, the potential found above is already zero at both of them. It satisfies the boundary conditions, and the solution with given boundary values is unique, so it is the potential in the device. Its field at the electrodes is zero as well, so they carry no mean induced charge.

As an example take a film 4 nm thick with relative permittivity 20, and let $z=0$ be its middle. With $\sigma_0=1\ \mu\mathrm{C/cm^2}$, three thin sheets carry $2\sigma_0$, $-3\sigma_0$ and $\sigma_0$ at $-0.4$, $0$ and $0.8$ nm. The net charge is zero, and $P=(-0.8+0.8)\,\sigma_0\,\mathrm{nm}=0$. The second moment is
\begin{equation}
M=\left(2\times0.4^2+0.8^2\right)\sigma_0\,\mathrm{nm^2}=0.96\ \mu\mathrm{C\,cm^{-2}\,nm^2}.
\end{equation}
One sheet charge $\sigma_0$ corresponds to $\sigma_0/\varepsilon=0.565$ MV/cm, or 56.5 mV/nm. The field is thus $1.129$ MV/cm in the first gap and $-0.565$ MV/cm in the second. The potential falls by $112.9\times0.4=45.2$ mV up to the middle sheet and rises by the same amount beyond it. It is a triangle, whose two parts have the areas
\begin{equation}
-\tfrac12(0.4)(45.18)=-9.04\ \mathrm{mV\,nm},\qquad
-\tfrac12(0.8)(45.18)=-18.07\ \mathrm{mV\,nm}.
\end{equation}
The total, $-27.1$ mV nm, equals $-M/(2\varepsilon)=-0.96\times56.47/2$ mV nm. Averaged over the film, the potential is lowered by 6.8 mV.

Sheets of finite width change this only if their widths differ. A sheet of charge $\sigma_i$ spread as a Gaussian of standard deviation $w_i$ adds $\sigma_iw_i^2$ to $M$, and for equal widths these terms sum to $w^2Q=0$. For widths of 0.06, 0.10 and 0.08 nm, $M$ falls by 0.0164 in the units above, and the formula gives $-26.64$ mV nm. A numerical solution of Poisson's equation between short-circuited electrodes gives the same value.

The absence of a step is a delicate balance. If the middle sheet moves by 0.05 nm to the right, $P=-0.15\,\sigma_0$ nm, and (\ref{step}) gives a step of $-8.5$ mV. The potential then no longer returns to zero, and its integral over an unbounded line has no meaning.

A change of permittivity inside the layer can have a larger effect. The displacement $D$ is still fixed by the charge, but the field is $D/\varepsilon(z)$, so
\begin{equation}
\phi(+\infty)-\phi(-\infty)=-\int\frac{D(z)}{\varepsilon(z)}\,dz .
\label{varying}
\end{equation}
For $Q=0$, integration by parts gives $\int D\,dz=-P$, which restores (\ref{step}) for uniform $\varepsilon$. When $\varepsilon$ varies, $P=0$ no longer makes (\ref{varying}) vanish. Let the relative permittivity be 3.9, the value for SiO$_2$, to the left of $z=-0.2$ nm, with the charges unchanged. The step was zero with 20 everywhere, so only the change in the 0.2 nm between the first sheet and the boundary counts:
\begin{equation}
-\frac{2\sigma_0}{\varepsilon_0}\,(0.2\ \mathrm{nm})\left(\frac1{3.9}-\frac1{20}\right)=-93\ \mathrm{mV}.
\end{equation}
This is twice the depth of the original potential well.

The integrated potential matters for tunnelling. Let an electron of mass $m$ meet a barrier of height $B$ above its energy. The layer changes its potential energy by $-e\phi$, so inside the barrier
\begin{equation}
\psi''=\left(\kappa^2-\frac{2me}{\hbar^2}\phi\right)\psi,\qquad \kappa=\frac{\sqrt{2mB}}{\hbar}.
\end{equation}
Write the wave that decays to the right as $\psi=\exp(-\int u\,dz)$. Then $\psi''=(u^2-u')\psi$. Put $u=\kappa+v$ and keep terms of first order in $\phi$ and $v$:
\begin{equation}
2\kappa v-v'=-\frac{2me}{\hbar^2}\phi .
\label{riccati}
\end{equation}
To the right of the layer there is only the decaying wave, so $v=0$. To the left, $v'=2\kappa v$, so $v$ dies out as $e^{2\kappa z}$ away from the layer. Integrating (\ref{riccati}) over the barrier therefore removes $v'$, provided that both electrodes are farther from the layer than a few times $1/(2\kappa)$. The transmission $T$ is proportional to $|\psi|^2$ on the far side, and
\begin{equation}
\Delta\ln T=-2\int v\,dz=\frac{2me}{\hbar^2\kappa}\int\phi\,dz=-\frac{me}{\hbar^2\kappa}\,\frac{M}{\varepsilon}.
\label{tunnel}
\end{equation}
No smoothness of $\phi$ was needed. To first order, for a flat barrier and a layer away from the electrodes, the shape of the layer enters through $M$ alone; under bias the position of the potential within the tilted barrier matters as well.

For $B=1.5$ eV and $m=0.15$ electron masses, in the electrodes as well, $\kappa=2.43\ \mathrm{nm^{-1}}$. The factor in front of $\int\phi\,dz$ is $2me/(\hbar^2\kappa)=e\kappa/B=1.62\ \mathrm{(V\,nm)^{-1}}$, so
\begin{equation}
\Delta\ln T=1.62\times(-0.02711)=-0.0439 .
\end{equation}
A numerical solution of the Schrödinger equation, for an electron with 0.1 eV of kinetic energy in the electrode, gives $-0.0437$: the layer without a step lowers the transmission by about 4\%. A symmetric layer with charges $\sigma_0,-2\sigma_0,\sigma_0$ has the same $M$ when its spacing is $\sqrt{0.48}=0.693$ nm. The same numerical solution gives $-0.0438$ for it, nearly the same.

A bias of 1 V across the film, which lowers the barrier towards the right, changes the layer's effect to $-0.0546$, compared with the same biased film without the layer. The size of this change follows from (\ref{tunnel}) if the barrier at the centroid of the triangle is used. The centroid lies at $(-0.4+0+0.8)/3=0.13$ nm, where the barrier is $1.5-(0.5+0.13/4)=0.97$ eV. Since $\kappa/B\propto B^{-1/2}$, the effect grows by $\sqrt{1.5/0.97}\approx1.25$, to about $-0.055$. At zero bias, masses of 0.10 and 0.20 give $-0.0358$ and $-0.0505$, close to the $\sqrt m$ dependence of (\ref{tunnel}). An electron with an additional thermal energy of 26 meV, the value of $k_BT$ at 300 K, changes the result by only about 1\%.

The graininess of the charge is a more serious matter. If the sheets consist of single charges $\pm e$, the sparsest has one charge per $(4.0\ \mathrm{nm})^2$, a spacing well above the layer's thickness of 1.2 nm. The planar potential is then an average over places that differ strongly. To size the difference, let $W$ be the integral of the full potential along a straight line across the film, and let $t$ be the film thickness. For one charge $e$ at height $x$ above the left electrode, let $g_k(x)$ be the lateral Fourier component of this line integral at wave number $k$. The potential at one height due to a charge at another is unchanged when the heights are exchanged. Integrating over the height of observation is therefore the same as integrating over the height of the source, which gives
\begin{equation}
g_k''-k^2g_k=-\frac e\varepsilon,\qquad g_k(0)=g_k(t)=0,
\end{equation}
with the solution
\begin{equation}
g_k(x)=\frac{e}{\varepsilon k^2}\left[1-\frac{\cosh k(x-t/2)}{\cosh(kt/2)}\right].
\end{equation}
As $k\to0$ this tends to $ex(t-x)/(2\varepsilon)$. Summed over the sheets, the term linear in $x$ drops out because $P=Q=0$, and the quadratic term gives the mean $\langle W\rangle=-M/(2\varepsilon)$. The theorem thus holds for the average over point charges, though not along each line.

For the scatter, suppose that the charges are placed independently. A small cell $dA$ of sheet $i$ holds a charge with probability $n_i\,dA$, where $n_i=|\sigma_i|/e$, and so adds $n_iw_i^2\,dA$ to the variance, where $w_i$ now stands for the line integral due to that charge. By Parseval's theorem,
\begin{equation}
\mathrm{Var}\,W=\sum_i n_i\int_0^\infty g_k(x_i)^2\,\frac{k\,dk}{2\pi}.
\end{equation}
The root of this is 228 mV nm, eight times the magnitude of the mean. If tunnelling follows straight lines and $W$ is treated as Gaussian, averaging $e^{aW}$ with $a=1.62\ \mathrm{(V\,nm)^{-1}}$ adds $a^2\,\mathrm{Var}\,W/2=0.068$ to the logarithm of the mean transmission. In this estimate the gain exceeds the loss of $0.044$ from the mean potential. Lateral spreading of the electron wave, left out here, weakens the gain. To second order in the random potential it falls to about $0.04$ to $0.05$, depending on the kinetic energy in the electrodes, so the two effects are similar in size. For uncorrelated charges, (\ref{main}) alone therefore does not settle even the sign of the change in current.

The same randomness scatters the flat-band voltage. Take flat band to mean that the laterally averaged field vanishes on the semiconductor side, here the left; near single charges the local field does not. For this average, (\ref{left}) weights each charge by its distance $d_i$ from the gate on the right. With independent Poisson counts on a gate of area $A$, the standard deviation is
\begin{equation}
\delta V=\frac e\varepsilon\sqrt{\frac1A\sum_i n_id_i^2}.
\end{equation}
For $d_i=2.4$, $2.0$ and $1.2$ nm and a gate of 20 nm by 20 nm this is 56 mV, although the mean shift is zero. The estimate neglects the lateral flux through the edge of the area; for a window of this size in an extended film that flux lowers the value by about 10\%. If the charges came in compact groups, each with no net charge and no dipole along $z$, every group wholly under the gate would contribute nothing to the weighted sum, and only groups cut by the gate's edge, or lying within about a film thickness of it, would cause scatter.

The permittivity, barrier and mass are rough values for HfO$_2$; the three sheets are a model choice. Their spacings of 0.4 and 0.8 nm are comparable to the lattice constant of HfO$_2$, about 0.5 nm, and at that scale a single bulk permittivity is only a rough description. The sheet charges, $6\times10^{12}$ to $2\times10^{13}$ elementary charges per cm$^2$, are high for fixed charge in a good film. A bias of 1 V gives 2.5 MV/cm, and in the less favourable polarity the layer raises the largest planar field to 3.6 MV/cm, close to a rough breakdown field of 4 MV/cm; fields near single charges are higher still. A stack may also have a thin SiO$_2$-like layer under the HfO$_2$. A charge layer that crosses this boundary breaks the assumption of uniform permittivity, and in the case computed above that moves the step from zero to $-93$ mV. The full set of values is in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
relative permittivity of film: 20
film thickness: 4 nm
sheet charge +2.0 uC/cm2 at -0.4 nm
sheet charge -3.0 uC/cm2 at +0.0 nm
sheet charge +1.0 uC/cm2 at +0.8 nm
second moment M: 0.96 uC/cm2 nm2
field between sheets 1 and 2: 1.129 MV/cm
field between sheets 2 and 3: -0.5647 MV/cm
lowest potential, at middle sheet: -45.18 mV
integral of phi, left half: -9.035 mV nm
integral of phi, right half: -18.07 mV nm
integral of phi, total -M/(2 eps): -27.11 mV nm
mean potential over film: -6.776 mV
smooth sheets, widths (nm): 0.06 0.1 0.08
smooth sheets, Poisson solution integral: -26.64 mV nm
smooth sheets, -M/(2 eps): -26.64 mV nm
point charges, lateral mean of line integral: -27.11 mV nm
displacement of middle sheet: 0.05 nm
step after displacement: -8.471 mV
relative permittivity left of boundary: 3.9
position of permittivity boundary: -0.2 nm
step with boundary inside layer: -93.25 mV
barrier above electron energy: 1.5 eV
electron kinetic energy in electrode: 0.1 eV
tunnelling mass: 0.15 m_e
decay constant kappa: 2.43 1/nm
gain d lnT / d(integral phi): 1.62 1/(V nm)
change of ln T, first-order formula: -0.04391
change of ln T, Schroedinger solution: -0.04375
symmetric layer of equal M, spacing: 0.6928 nm
symmetric layer, change of ln T: -0.04376
applied bias: 1 V
change of ln T under bias: -0.05458
change of ln T, mass 0.10 m_e: -0.03576
change of ln T, mass 0.20 m_e: -0.0505
thermal energy at 300 K: 25.85 meV
change of ln T, electron hotter by kT: -0.04413
applied field: 2.5 MV/cm
largest field, bias plus layer: 3.629 MV/cm
rough breakdown field (input): 4 MV/cm
charge spacing in sparsest sheet: 4.003 nm
rms line integral, random charges: 228.3 mV nm
estimated ln T gain from graininess: 0.06839
gate side: 20 nm
rms flat-band scatter: 56.46 mV
rms flat-band scatter, random sampling: 56.31 mV
\end{verbatim}
